# One Array of Misfit Dislocations Cannot Relieve Equibiaxial Strain Equally

Anyone who calculates the electronic bands or elastic constants of a partly relaxed film must first fix the in-plane edges of its cell. Suppose the film grew with equal tensile strain in both directions and now carries one array of parallel misfit dislocations of known spacing. Should both edges be shortened, or one? And does the angle between them stay at 90°? A single number, "the relaxed strain", cannot answer these questions, and choosing it as if it could gives the cell the wrong symmetry.

## The belief and its appeal

The belief runs as follows. Misfit dislocations of spacing $d$, each with an in-plane edge component $b_e$, relieve a strain $b_e/d$. The misfit is the same in both in-plane directions, so the relief is the same too, and the film strain falls from $\epsilon_m$ to $\epsilon_m-b_e/d$ in every direction.

Three things speak for it. The formula $b_e/d$ is correct in the cross-section perpendicular to the lines, which is where it is derived. When two equal orthogonal edge arrays are present, the same number does apply to both directions. And two gauges can read equal relief even when only one array is present, if they happen to lie at 45° to the lines, on either side, and the screw components of the array average to zero. The fault lies in promoting one component of a tensor to the whole tensor.

## What one array relieves

Let the film lie on a thick substrate, with interface normal $\mathbf n$. Before any dislocation enters, its in-plane strain, measured from the film's own unstrained lattice, is $\epsilon_m\mathbf I$ with $\epsilon_m>0$. The dislocations are straight and parallel to an in-plane unit vector $\mathbf l$; the in-plane unit vector $\mathbf m$ is perpendicular to them. Index 1 denotes $\mathbf m$ and index 2 denotes $\mathbf l$. Strains and rotations are small, so contributions add.

Consider the elastic distortion $\partial_j u_i$ caused by the dislocations. It is single-valued and repeats with period $d$ along $\mathbf m$, although $\mathbf u$ itself is not single-valued. Take a rectangular circuit around one line: one period along $\mathbf m$ in the film, down into the substrate, one period back, and up again. The two vertical sides are one period apart, so they carry the same distortion, are traversed in opposite senses, and cancel. What remains is the difference between the horizontal sides, and it must equal the closure failure of the circuit, which is the Burgers vector up to a sign. I choose the sign of $\mathbf b$ so that

$$
\int_0^d \partial_1u_i^{\rm film}\,dx_1-\int_0^d \partial_1u_i^{\rm sub}\,dx_1=-b_i .
$$

Division by $d$ gives the difference of the mean distortions,

$$
\langle\partial_1u_i\rangle_{\rm film}-\langle\partial_1u_i\rangle_{\rm sub}=-\frac{b_i}{d}.
$$

With this sign, $b_e=\mathbf b\cdot\mathbf m>0$ relieves a tensile film. No elastic constant has entered.

Now turn the circuit so that its long sides run along $\mathbf l$. The dislocations are parallel to those sides, and none threads the circuit. There is no closure failure, and therefore

$$
\langle\partial_2u_i\rangle_{\rm film}-\langle\partial_2u_i\rangle_{\rm sub}=0 .
$$

This equation already contains the refutation: along the lines the film keeps its registry with the substrate.

A circuit lying wholly inside the film encloses no line, so the mean in-plane distortion is the same at every height in the film. The same holds in the substrate. If the substrate is much thicker than the film and of comparable stiffness, force balance leaves its mean strain negligible. With rotations measured relative to the substrate, the film then takes the whole difference. Its change of distortion is $-\boldsymbol\beta$, with

$$
\beta_{ij}=\frac{b_i m_j}{d}.
$$

If the lines do not all have the same Burgers vector but repeat in a regular sequence, the circuit is taken around one full sequence. The sum of the Burgers vectors divided by the length of the sequence then replaces $\mathbf b/d$, so $\mathbf b$ becomes the average $\langle\mathbf b\rangle$, signs included. This is the sense in which the net Burgers content counts.

Strain is the symmetric part of distortion. Write $b_s=\langle\mathbf b\rangle\cdot\mathbf l$ for the screw component, and let $b_e$ now mean $\langle\mathbf b\rangle\cdot\mathbf m$. The nonzero in-plane entries of $\boldsymbol\beta$ are $\beta_{11}=b_e/d$ and $\beta_{21}=b_s/d$, and so

$$
\boldsymbol\epsilon=\epsilon_m\mathbf I-\mathbf R,\qquad
\mathbf R=\frac1d\begin{pmatrix} b_e & b_s/2\\ b_s/2 & 0\end{pmatrix}.
$$

The edge component relieves the strain across the lines. The screw component produces a shear, and an in-plane rotation (twist) of size $|b_s|/(2d)$ from the antisymmetric part. The component $b_n$ along $\mathbf n$ tilts the film by $|b_n|/d$ and relieves no in-plane strain.

## Why no choice of Burgers vector helps

Equal relief in all in-plane directions would require $\mathbf R=\rho\mathbf I$ with $\rho>0$, and hence $\det\mathbf R=\rho^2>0$. For one array,

$$
\det\mathbf R=\frac{b_e}{d}\cdot0-\left(\frac{b_s}{2d}\right)^2=-\left(\frac{b_s}{2d}\right)^2\le0 .
$$

The two cannot agree, whatever the spacing and the Burgers vector. The principal values of the relief follow from $\lambda^2-(b_e/d)\lambda-(b_s/2d)^2=0$:

$$
\lambda_\pm=\frac{b_e\pm\sqrt{b_e^2+b_s^2}}{2d}.
$$

If $b_s=0$ and $b_e>0$ they are $b_e/d$ and zero: the relief is uniaxial. If $b_s\neq0$, then $\lambda_-$ is negative, so there is a direction in which the array increases the tensile strain. In the limit $b_e=0$ the values are $\pm|b_s|/(2d)$, a pure shear with no relief of area at all.

For a gauge at angle $\phi$ to $\mathbf m$, the relieved elongation is

$$
\hat{\mathbf p}\cdot\mathbf R\cdot\hat{\mathbf p}=\frac{b_e}{d}\cos^2\phi+\frac{b_s}{d}\sin\phi\cos\phi .
$$

When the screw parts average to zero, this equals $b_e/(2d)$ at both $+45°$ and $-45°$. Two perpendicular gauges placed there agree, yet the film is not equibiaxially strained: the difference appears as a change in the angle between them.

## A film in numbers

Take a model face-centred cubic (001) film with lattice parameter $a=0.5$ nm, $\epsilon_m=0.01$, Young's modulus $E=100$ GPa and Poisson's ratio $\nu=0.25$, treated as elastically isotropic. Let $\mathbf m$ lie along $[110]$ and the lines along $[\bar110]$. The Burgers vector $\frac a2[011]$ has length 0.3536 nm and makes 60° with the line. Its components are

$$
b_e=b_s=\frac{a}{2\sqrt2}=0.1768\ \text{nm},\qquad b_n=\frac a2=0.25\ \text{nm}.
$$

Choose the spacing that removes the whole strain across the lines:

$$
d=\frac{b_e}{\epsilon_m}=\frac{0.1768\ \text{nm}}{0.01}=17.68\ \text{nm}.
$$

The belief says that this film is now unstrained. The tensor says

$$
\epsilon_{11}=0,\qquad \epsilon_{22}=0.01,\qquad \epsilon_{12}=-\frac{b_s}{2d}=-0.005 .
$$

Along the lines the full 1% remains, and a shear has been added. The principal reliefs are $(0.1768\pm0.2500)/35.36$, or $0.0121$ and $-0.0021$. In its worst direction the film is therefore stretched by 1.21%, more than before the dislocations entered. It is also tilted by $0.25/17.68=0.0141$ rad, or 0.81°, and twisted by 0.005 rad, or 0.29°.

Now let the lines alternate between $\frac a2[011]$ and $\frac a2[10\bar1]$. Both have the same $b_e$, while their screw and normal components are opposite. The averages of $b_s$ and $b_n$ vanish, and with them the mean shear, twist and tilt. What remains is $\epsilon_{11}=0$ and $\epsilon_{22}=0.01$. The spacing is unchanged, and so is the length of every Burgers vector, but the strain tensor is different.

This alternating film shows the 45° trap. The cube axes $[100]$ and $[010]$ lie at 45° to the lines, and along each of them the relief is 0.005. Someone who measures only these two lengths finds a perfect square. But the shear strain referred to the cube axes is $(\epsilon_{11}-\epsilon_{22})/2=-0.005$. The angle between the axes opens by twice its magnitude, 0.01 rad, to about 90.57°. The cell is a rhombus.

## Stress along the lines changes, strain does not

A stress measurement can seem to support the belief, because in an isotropic film with $\nu>0$ the stress along the lines does fall. The top surface is free, so the mean stresses on planes parallel to the interface vanish, and Hooke's law reads

$$
E\epsilon_{11}=\sigma_{11}-\nu\sigma_{22},\qquad E\epsilon_{22}=\sigma_{22}-\nu\sigma_{11}.
$$

Adding $\nu$ times the second equation to the first eliminates $\sigma_{22}$ and leaves $E(\epsilon_{11}+\nu\epsilon_{22})=(1-\nu^2)\sigma_{11}$. Exchanging the indices gives the other normal component, and the shear stress is $2\epsilon_{12}$ times the shear modulus $E/[2(1+\nu)]$:

$$
\sigma_{11}=\frac{E(\epsilon_{11}+\nu\epsilon_{22})}{1-\nu^2},\quad
\sigma_{22}=\frac{E(\epsilon_{22}+\nu\epsilon_{11})}{1-\nu^2},\quad
\sigma_{12}=\frac{E\epsilon_{12}}{1+\nu}.
$$

In the coherent film both normal stresses are $E\epsilon_m/(1-\nu)=1.333$ GPa. With the array present, $E/(1-\nu^2)=106.7$ GPa gives

$$
\sigma_{11}=106.7\times0.25\times0.01=0.267\ \text{GPa},
$$

$$
\sigma_{22}=106.7\times0.01=1.067\ \text{GPa}.
$$

The stress across the lines has dropped by 1.067 GPa and the stress along them by 0.267 GPa. The ratio of the drops is $\nu$, because $\epsilon_{11}$ is the only in-plane normal strain that changed. The smaller drop is a Poisson effect and is no evidence that the lattice has relaxed along the lines. In a real cubic crystal its size and even its sign differ from this isotropic value, as shown near the end. With a single Burgers vector there is also a shear stress of $-0.4$ GPa; with alternating ones its mean is zero.

## How much energy one array can remove

One might hope that a denser array would make up for the missing direction. The energy density of the mean strain is half the sum of stress times strain. Inserting the stresses above gives

$$
w=\frac{E}{2(1-\nu^2)}\left[\epsilon_{11}^2+\epsilon_{22}^2+2\nu\epsilon_{11}\epsilon_{22}+2(1-\nu)\epsilon_{12}^2\right].
$$

For the coherent film the bracket is $2(1+\nu)\epsilon_m^2$, so $w_0=E\epsilon_m^2/(1-\nu)=13.3$ MJ/m³.

Let $q=b_e/(d\epsilon_m)$ measure the density of the array and $t=b_s/b_e$ its screw content. Then $\epsilon_{11}=\epsilon_m(1-q)$, $\epsilon_{22}=\epsilon_m$ and $\epsilon_{12}=-\epsilon_m qt/2$. The bracket divided by $\epsilon_m^2$ is

$$
(1-q)^2+1+2\nu(1-q)+\tfrac12(1-\nu)t^2q^2
=2(1+\nu)-2(1+\nu)q+kq^2,
$$

where $k=1+\tfrac12(1-\nu)t^2$. Dividing by the coherent value $2(1+\nu)$ gives the fraction of energy left,

$$
\frac{w}{w_0}=1-q+\frac{k\,q^2}{2(1+\nu)} .
$$

At $q=1$ this is $1/2.5=0.40$ for the alternating array. For the single Burgers vector $t=1$ and $k=1.375$, and the fraction is $1.375/2.5=0.55$. The belief predicts zero.

The derivative vanishes at $q=(1+\nu)/k$, where

$$
\left(\frac{w}{w_0}\right)_{\min}=1-\frac{1+\nu}{2k}\ \ge\ \frac{1-\nu}{2},
$$

with equality for $t=0$, since $k\ge1$. In the example the least fraction is 0.375 for the alternating array, at $d=14.1$ nm, and 0.545 for the single Burgers vector, at $d=19.4$ nm. At the first of these optima $\epsilon_{11}=-\nu\epsilon_m$. The film has been carried past zero strain across the lines until $\sigma_{11}=0$, and it is left under a uniaxial stress $\sigma_{22}=E\epsilon_m=1$ GPa. Adding more lines beyond this point raises the mean-strain energy again.

These are not equilibrium spacings. The energy of the dislocation cores and of the fields that vary from place to place around the mean has been left out.

## What full relief requires

For several arrays the tensors add. Taking the trace of $\mathbf R$ shows that complete relief needs $\sum b_e/d=2\epsilon_m$, twice what the scalar formula suggests. This is necessary but not sufficient.

Take two orthogonal arrays with equal $b_e$ and $d$. The first has normal $\mathbf m$ and screw component $b_s$ along axis 2. The second has its normal along axis 2 and screw component $b_s'$ along axis 1. Together,

$$
\boldsymbol\beta=\frac1d\begin{pmatrix} b_e & b_s'\\ b_s & b_e\end{pmatrix},\qquad
R_{12}=\frac{b_s+b_s'}{2d},
$$

and the twist is $|b_s-b_s'|/(2d)$. At $d=17.68$ nm both normal strains vanish. What else happens depends on the signs of the screw components.

- If every line has $\frac a2[011]$, then $b_s'=b_s$ and the shears add to $\epsilon_{12}=-0.01$. The twist is zero, the shear stress is $-0.8$ GPa, and the energy fraction is $(1-\nu)/(1+\nu)=0.60$. This is more than the 0.40 left by one alternating array with half as many lines.
- If the second array has $\frac a2[\bar101]$ instead, then $b_s'=-b_s$. The shears cancel, and all mean strain and mean stress vanish. The screw content survives as a twist of 0.01 rad, or 0.57°, which costs no mean-strain energy.

In both cases each array also has $b_n=a/2$. The two tilts of 0.0141 rad about perpendicular axes combine to 0.020 rad, or 1.15°.

A second geometry suits an interface with threefold symmetry. Let three pure edge arrays of equal spacing have normals at 0°, 60° and 120°, each with $\mathbf b$ along its own normal. The diagonal sums are $1+\frac14+\frac14=\frac32$ for the squared cosines and $0+\frac34+\frac34=\frac32$ for the squared sines. The cross terms $0+\frac{\sqrt3}4-\frac{\sqrt3}4$ cancel. Hence

$$
\mathbf R=\frac{3b}{2d}\,\mathbf I .
$$

With $b=0.3536$ nm, full relief of the 1% strain needs $d=1.5\times0.3536/0.01=53.0$ nm in each array.

## Where the result needs care

The tensor $\mathbf R$ describes the mean over a period. Close to a line the local strain differs from it, and lines that end inside the film, or whose spacing varies over the sample, require a local average.

Elastic anisotropy changes the stresses and energies above but not $\mathbf R$, which came from closure alone. For a cubic (001) film with lines along $\langle110\rangle$ and no mean screw component, the ratio of the stress drops, the optimum $q=1+\nu$ and the least fraction $(1-\nu)/2$ keep their form, with $\nu$ replaced by

$$
\nu'=\frac{\frac12(C_{11}+C_{12})-C_{44}-C_{12}^2/C_{11}}{\frac12(C_{11}+C_{12})+C_{44}-C_{12}^2/C_{11}} .
$$

This is about 0.06 for Si and 0.02 for GaAs, so the stress along the lines hardly falls. For Cu ($C_{11}=168.4$, $C_{12}=121.4$, $C_{44}=75.4$ GPa) it is $-0.14$. The stress along the lines then rises, the optimum lies at $q=0.86$, short of zero strain across the lines, and at least 0.57 of the energy remains. A substrate of finite thickness $h_s$ changes how the relief is shared. For a film of thickness $h_f$ with the same elastic constants, held flat and free of net lateral force, the strain changes satisfy $\Delta_f-\Delta_s=-\mathbf R$ and $h_f\Delta_f+h_s\Delta_s=0$. Eliminating $\Delta_s$ gives

$$
\Delta_f=-\frac{h_s}{h_f+h_s}\,\mathbf R .
$$

The film's share is smaller, but every component is reduced by the same factor, and the component along the lines is still zero.

The cell with which the question began can now be set. Choose its edges along $\mathbf m$ and $\mathbf l$, where the unstrained film repeats every 0.3536 nm. With one alternating array at 17.68 nm, the edge across the lines is 0.3536 nm, the edge along them is $1.01\times0.3536=0.3571$ nm, and the angle is 90°. If all lines have $\frac a2[011]$, the edges are the same to first order, but the shear of $-0.005$ opens the angle to 90.57°. If all have $\frac a2[10\bar1]$, the shear is $+0.005$ and the angle closes to 89.43°. These last two cells are mirror images of each other: reversing $\mathbf l$, a symmetry of the face-centred cubic lattice, turns one into the other, so they have the same band energies. The difference that matters is between either of them and the rectangular cell of the alternating array. The spacing alone does not decide it; the mean screw component does.
